# The Kazarinov-Suris Tunnelling Current from a Two-State Density Matrix: test program

```python
# Result under test: the resonant-tunnelling (Kazarinov-Suris) current per electron
#     j = 2 V^2 g / (d^2 + g^2 + 4 V^2 g tau)          (atomic units)
# V: coupling of injector state 1 and upper state 2 (smallest splitting 2V)
# d: detuning E1-E2;  g: decay rate of the coherence (1/T_perp)
# tau: time for an electron in state 2 to relax into the next injector
# S = 4 V^2 tau / g: saturation parameter at resonance.
# The formula is compared with steady states of a Liouvillian built from jump
# operators; V itself comes from a double quantum well diagonalized on a grid.
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar

pc = const.physical_constants
EV = 1 / pc['Hartree energy in eV'][0]
NM = 1e-9 / pc['Bohr radius'][0]
T_AU = pc['atomic unit of time'][0]
PS = 1e-12 / T_AU
KB_EV = pc['Boltzmann constant in eV/K'][0]


def ks_rate(V, d, g, tau):
    return 2 * V**2 * g / (d**2 + g**2 + 4 * V**2 * g * tau)


def hop_rate(V, d, g):
    return 2 * V**2 * g / (d**2 + g**2)


def hamiltonian(V, d):
    return np.array([[d, V], [V, 0.0]])


def jump_operators(g, tau):
    pure = g - 0.5 / tau
    assert pure >= -1e-12 * g
    relax = np.array([[0, np.sqrt(1 / tau)], [0, 0]])
    dephase = np.diag([0, np.sqrt(2 * max(pure, 0.0))])
    return [relax, dephase]


def liouvillian(H, jumps):
    one = np.eye(len(H))
    L = -1j * (np.kron(H, one) - np.kron(one, H.T))
    for C in jumps:
        CC = C.conj().T @ C
        L = L + np.kron(C, C.conj()) - 0.5 * (np.kron(CC, one) + np.kron(one, CC.T))
    return L


def steady_state(H, jumps):
    n = len(H)
    A = liouvillian(H, jumps).astype(complex)
    A[0] = np.eye(n).ravel()          # replace a redundant row by trace = 1
    rhs = np.zeros(n * n, complex)
    rhs[0] = 1
    return np.linalg.solve(A, rhs).reshape(n, n)


def numeric_rate(V, d, g, tau):
    rho = steady_state(hamiltonian(V, d), jump_operators(g, tau))
    return rho[1, 1].real / tau, 2 * V * rho[0, 1].imag


def eigenstate_hopping(V, d, g, tau):
    # populations of delocalized eigenstates only; their coherence is dropped
    _, U = np.linalg.eigh(hamiltonian(V, d))
    R = sum(abs(U.T @ C @ U)**2 for C in jump_operators(g, tau))
    p = np.array([R[0, 1], R[1, 0]]) / (R[0, 1] + R[1, 0])
    return (p @ U[1]**2) / tau


# --- steady current: return flux and barrier flux against the formula
rng = np.random.default_rng(4)
worst = 0.0
for _ in range(200):
    tau = 10**rng.uniform(-1, 1)
    g = 0.5 / tau * 10**rng.uniform(0.01, 2)
    V, d = g * 10**rng.uniform(-2, 1), g * rng.uniform(-4, 4)
    expected = ks_rate(V, d, g, tau)
    for value in numeric_rate(V, d, g, tau):
        worst = max(worst, abs(value / expected - 1))
    hop = eigenstate_hopping(V, d, g, tau)
    assert np.isclose(hop, 2 * V**2 * g / (d**2 + 4 * V**2 * g * tau), rtol=1e-7)
assert worst < 1e-7

# --- weak coupling without relaxation: population difference decays at 2W
g, V, d = 1.0, 0.01, 0.7
decay = np.sort(abs(np.linalg.eigvals(
    liouvillian(hamiltonian(V, d), jump_operators(g, np.inf)))))[1]
assert np.isclose(decay, 2 * hop_rate(V, d, g), rtol=2e-3)   # next order (V/g)^2


# --- oscillation at resonance
def oscillation(V, g, tau):
    L = liouvillian(hamiltonian(V, 0.0), jump_operators(g, tau))
    return max(abs(np.linalg.eigvals(L).imag))


for g, tau in [(5.0, 1.0), (0.6, 1.0), (20.0, 1.0)]:
    edge = abs(g - 1 / tau) / 4
    assert oscillation(0.98 * edge, g, tau) < 1e-6
    assert oscillation(1.02 * edge, g, tau) > 1e-3
    V = 1.5 * edge
    assert np.isclose(oscillation(V, g, tau),
                      np.sqrt(4 * V**2 - (g - 1 / tau)**2 / 4), rtol=1e-6)
# saturated without oscillation, and oscillating without saturation
sat_over = 2 * numeric_rate(20.0, 0.0, 100.0, 1.0)[0]
unsat_osc = 2 * numeric_rate(0.2, 0.0, 1.0, 1.0)[0]
assert sat_over > 0.9 and oscillation(20.0, 100.0, 1.0) < 1e-6
assert unsat_osc < 0.2 and oscillation(0.2, 1.0, 1.0) > 0.1


# --- a third state in which electrons wait for tau3 before the next injector
def three_state_rate(V, d, g, tau, tau3):
    H = np.zeros((3, 3))
    H[:2, :2] = hamiltonian(V, d)
    out, back, deph = np.zeros((3, 3, 3))
    out[2, 1] = np.sqrt(1 / tau)
    back[0, 2] = np.sqrt(1 / tau3)
    deph[1, 1] = np.sqrt(2 * (g - 0.5 / tau))
    return steady_state(H, [out, back, deph])[1, 1].real / tau


for V, d, g, tau, tau3 in [(1.0, 0.5, 3.0, 1.0, 0.4), (0.3, 2.0, 1.0, 2.0, 3.0)]:
    W = hop_rate(V, d, g)
    assert np.isclose(three_state_rate(V, d, g, tau, tau3),
                      W / (1 + 2 * W * tau + W * tau3), rtol=1e-8)

# --- example inputs: rough typical values for a GaInAs/AlInAs cascade laser
WELL_L, WELL_R, PAD = 5.0, 4.0, 8.0          # nm
OFFSET, M_WELL, M_BARRIER = 0.52, 0.043, 0.075
GAP_WELL, GAP_BARRIER, EPS_R = 0.75, 1.45, 13.0
TAU_PS, TPERP_PS, TAU3_PS = 1.0, 0.05, 0.3
SHEET_CM2, TEMP, B_REF = 1e11, 300.0, 4.0


def doublet(F, b, mw=M_WELL, mb=M_BARRIER, h=0.05):
    # F in eV/nm, lengths in nm; electrons move downhill towards +z
    n = int(round((2 * PAD + WELL_L + b + WELL_R) / h))
    z = -b / 2 - WELL_L - PAD + (np.arange(n) + 0.5) * h
    well = ((z > -b/2 - WELL_L) & (z < -b/2)) | ((z > b/2) & (z < b/2 + WELL_R))
    mass = np.where(well, mw, mb)
    link = np.concatenate([[1 / mb], 2 / (mass[:-1] + mass[1:]), [1 / mb]])
    t = 0.5 / (h * NM)**2
    diag = t * (link[:-1] + link[1:]) + (np.where(well, 0, OFFSET) - F * z) * EV
    E, psi = eigh_tridiagonal(diag, -t * link[1:-1], select='i', select_range=(0, 1))
    return E / EV, psi, z


def splitting(F, b, **kw):
    E = doublet(F, b, **kw)[0]
    return E[1] - E[0]


def resonance(b, **kw):
    fit = minimize_scalar(lambda F: splitting(F, b, **kw), bounds=(0.001, 0.014),
                          method='bounded', options={'xatol': 1e-8})
    F0 = fit.x
    assert 0.0015 < F0 < 0.0135
    E, psi, z = doublet(F0, b, **kw)
    dist = 2 * abs(psi[:, 0] @ (z * psi[:, 1]))
    zmean = 0.5 * np.sum(z[:, None] * psi**2)
    return dict(F=F0, V=fit.fun / 2, dist=dist, E=E.mean(), height=E.mean() + F0 * zmean)


thick = np.arange(2.0, 8.5, 1.0)
res = {b: resonance(b) for b in thick}
ref = res[B_REF]
# two-state splitting away from resonance, without refitting
for k in (-5, -2, 2, 5):
    dF = k * ref['V'] / ref['dist']
    model = np.sqrt((dF * ref['dist'])**2 + 4 * ref['V']**2)
    assert np.isclose(splitting(ref['F'] + dF, B_REF), model, rtol=0.02)
# exponential fall of the coupling with barrier thickness
kappa = np.sqrt(2 * M_BARRIER * (OFFSET - res[5.0]['E']) * EV) * NM
kappa_num = np.log(res[4.0]['V'] / res[6.0]['V']) / 2
assert np.isclose(kappa_num, kappa, rtol=0.05)      # field changes the prefactor
V_fine = resonance(B_REF, h=0.025)['V']
assert np.isclose(V_fine, ref['V'], rtol=0.02)      # grid error

# --- currents
g, tau, tau3 = 1 / (TPERP_PS * PS), TAU_PS * PS, TAU3_PS * PS


def to_kA(rate):
    return const.e * SHEET_CM2 * rate / T_AU / 1e3


V = ref['V'] * EV
S = 4 * V**2 * tau / g
peak = ks_rate(V, 0, g, tau)
half = brentq(lambda d: numeric_rate(V, d, g, tau)[0] - peak / 2, 0, 50 * g)
assert np.isclose(half, g * np.sqrt(1 + S), rtol=1e-6)
V_sat, V_osc = np.sqrt(g / (4 * tau)) / EV, abs(g - 1 / tau) / 4 / EV
logV = np.log([res[b]['V'] for b in thick])
assert np.all(np.diff(logV) < 0) and logV[-1] < np.log(V_sat) < logV[0]
assert logV[-1] < np.log(V_osc) < logV[0]
b_sat, b_osc = np.interp(np.log([V_sat, V_osc]), logV[::-1], thick[::-1])

print(f"Wells: {WELL_L} and {WELL_R} nm; band offset {OFFSET} eV")
print(f"Masses: well {M_WELL}, barrier {M_BARRIER} electron masses")
print(f"tau = {TAU_PS} ps, T_perp = {TPERP_PS} ps, T = {TEMP:.0f} K")
print(f"Sheet density per period = {SHEET_CM2:.1e} cm^-2")
print(f"Coherence broadening hbar/T_perp = {g/EV:.5f} eV")
print(f"Saturated current e N/(2 tau) = {to_kA(0.5/tau):.3f} kA/cm2")
print("Barrier nm | field MV/cm | V eV | S | J kA/cm2 | J/Jsat | oscillates")
for b in thick:
    r = res[b]
    v = r['V'] * EV
    j = numeric_rate(v, 0, g, tau)[0]
    assert np.isclose(j, ks_rate(v, 0, g, tau), rtol=1e-7)
    osc = 'yes' if oscillation(v * PS, g * PS, TAU_PS) > 1e-5 else 'no'
    print(f"{b:.0f} | {10*r['F']:.4f} | {r['V']:.6f} | {4*v*v*tau/g:.4f} | "
          f"{to_kA(j):.3f} | {2*j*tau:.4f} | {osc}")
print(f"Decay constant of V: grid {kappa_num:.4f}, barrier formula {kappa:.4f} nm^-1")
print(f"V at S = 1: {V_sat:.6f} eV; barrier (interpolated) {b_sat:.2f} nm")
print(f"V at onset of oscillation: {V_osc:.6f} eV; barrier (interpolated) {b_osc:.2f} nm")
print(f"Reference barrier: {B_REF:.1f} nm = {10*B_REF:.0f} angstrom")
print(f"  V on half the grid step = {V_fine:.6f} eV")
print(f"  distance between localized states = {ref['dist']:.3f} nm")
print(f"  hopping rate W at resonance = {hop_rate(V, 0, g)*PS:.4f} ps^-1")
print(f"  upper-state occupation at resonance = {peak*tau:.4f}")
print(f"  peak current = {to_kA(peak):.3f} kA/cm2")
print(f"  weak-coupling formula 2 N V^2/g = {to_kA(2*V*V/g):.3f} kA/cm2")
hop = eigenstate_hopping(V, 0, g, tau)
print(f"  eigenstate-hopping current = {to_kA(hop):.3f} kA/cm2, ratio {hop/peak:.3f}")
print(f"  half-width in detuning = {half/EV:.5f} eV")
print(f"  half-width in field = {10*half/EV/ref['dist']:.4f} MV/cm")
print(f"Saturated, no oscillation (V,g,tau = 20,100,1): J/Jsat = {sat_over:.4f}")
print(f"Oscillating, unsaturated (V,g,tau = 0.2,1,1): J/Jsat = {unsat_osc:.4f}")

# --- sizes of neglected effects, for the reference barrier
print("Neglected effects at the reference barrier (estimates):")
mw = M_WELL * (1 + ref['height'] / GAP_WELL)
mb = M_BARRIER * (1 - (OFFSET - ref['height']) / GAP_BARRIER)
V_np = resonance(B_REF, mw=mw, mb=mb)['V']
print(f"  level height above well floor = {ref['height']:.4f} eV")
print(f"  gaps used: well {GAP_WELL} eV, barrier {GAP_BARRIER} eV")
print(f"  nonparabolic masses: well {mw:.4f}, barrier {mb:.4f} electron masses")
print(f"  nonparabolic V = {V_np:.6f} eV, peak J = "
      f"{to_kA(ks_rate(V_np*EV, 0, g, tau)):.3f} kA/cm2")
j3 = three_state_rate(V, 0, g, tau, tau3)
print(f"  with {TAU3_PS} ps in lower states: peak J = {to_kA(j3):.3f} kA/cm2")
sheet = SHEET_CM2 * 1e-14 / NM**2
shift = 4 * np.pi * sheet * peak * tau * ref['dist'] * NM / EPS_R / EV
print(f"  space-charge shift of detuning = {shift:.5f} eV (permittivity {EPS_R})")
kT = KB_EV * TEMP
W, back = hop_rate(V, half, g), np.exp(-half / EV / kT)
j_db = W / (1 + W * tau * (1 + back))
print(f"  thermal energy kT = {kT:.5f} eV")
print(f"  backward/forward thermal factor at half-width = {back:.4f}")
print(f"  J at half-width: {to_kA(peak/2):.3f}, with that factor {to_kA(j_db):.3f} kA/cm2")
fermi = np.pi * sheet / M_WELL / EV
print(f"  zero-temperature Fermi energy = {fermi:.5f} eV, over kT = {fermi/kT:.3f}")
print(f"  Boltzmann factor to barrier top = {np.exp(-(OFFSET-ref['height'])/kT):.2e}")
print("PASS")
```

Running it gives:

```
Wells: 5.0 and 4.0 nm; band offset 0.52 eV
Masses: well 0.043, barrier 0.075 electron masses
tau = 1.0 ps, T_perp = 0.05 ps, T = 300 K
Sheet density per period = 1.0e+11 cm^-2
Coherence broadening hbar/T_perp = 0.01316 eV
Saturated current e N/(2 tau) = 8.011 kA/cm2
Barrier nm | field MV/cm | V eV | S | J kA/cm2 | J/Jsat | oscillates
2 | 0.0545 | 0.015840 | 115.8286 | 7.942 | 0.9914 | yes
3 | 0.0478 | 0.006675 | 20.5692 | 7.639 | 0.9536 | yes
4 | 0.0423 | 0.002814 | 3.6566 | 6.291 | 0.7853 | no
5 | 0.0378 | 0.001187 | 0.6506 | 3.158 | 0.3942 | no
6 | 0.0342 | 0.000501 | 0.1158 | 0.831 | 0.1038 | no
7 | 0.0313 | 0.000211 | 0.0206 | 0.162 | 0.0202 | no
8 | 0.0288 | 0.000089 | 0.0037 | 0.029 | 0.0037 | no
Decay constant of V: grid 0.8631, barrier formula 0.8618 nm^-1
V at S = 1: 0.001472 eV; barrier (interpolated) 4.75 nm
V at onset of oscillation: 0.003127 eV; barrier (interpolated) 3.88 nm
Reference barrier: 4.0 nm = 40 angstrom
  V on half the grid step = 0.002814 eV
  distance between localized states = 8.485 nm
  hopping rate W at resonance = 1.8283 ps^-1
  upper-state occupation at resonance = 0.3926
  peak current = 6.291 kA/cm2
  weak-coupling formula 2 N V^2/g = 29.293 kA/cm2
  eigenstate-hopping current = 8.011 kA/cm2, ratio 1.273
  half-width in detuning = 0.02841 eV
  half-width in field = 0.0335 MV/cm
Saturated, no oscillation (V,g,tau = 20,100,1): J/Jsat = 0.9412
Oscillating, unsaturated (V,g,tau = 0.2,1,1): J/Jsat = 0.1379
Neglected effects at the reference barrier (estimates):
  level height above well floor = 0.1419 eV
  gaps used: well 0.75 eV, barrier 1.45 eV
  nonparabolic masses: well 0.0511, barrier 0.0554 electron masses
  nonparabolic V = 0.004361 eV, peak J = 7.192 kA/cm2
  with 0.3 ps in lower states: peak J = 5.628 kA/cm2
  space-charge shift of detuning = 0.00464 eV (permittivity 13.0)
  thermal energy kT = 0.02585 eV
  backward/forward thermal factor at half-width = 0.3333
  J at half-width: 3.145, with that factor 3.619 kA/cm2
  zero-temperature Fermi energy = 0.00557 eV, over kT = 0.215
  Boltzmann factor to barrier top = 4.45e-07
PASS
```
